\section*{Why Patches of Fixed Oxide Charge Mimic Interface Traps in Terman's Method}

\section*{One capacitor}

\textbf{Q.} I measured a high-frequency capacitance curve on p-type silicon. It is stretched along the voltage axis, and Terman's method turns the stretch into interface traps. Could the stretch arise with no traps at all?

\textbf{A.} To answer that we need to know what the method assumes. Take first a uniform, trap-free capacitor. Let $\psi$ be the surface potential, positive in depletion, $\phi_t=kT/q$ and $u=\psi/\phi_t$. With acceptor density $N_A$ and Boltzmann statistics, the space charge at local potential $\varphi$ is
\begin{equation}
\rho=qN_A\left[(e^{-\varphi/\phi_t}-1)-r(e^{\varphi/\phi_t}-1)\right],\qquad r=(n_i/N_A)^2 .
\end{equation}
Multiplying Poisson's equation $\varphi''=-\rho/\varepsilon_s$ by $2\varphi'$ and integrating from the neutral bulk gives the squared surface field, $-(2/\varepsilon_s)\int_0^\psi\rho\,d\varphi$. Gauss's law then gives the silicon charge per area,
\begin{equation}
Q_s=-\mathrm{sgn}(\psi)\sqrt{2q\varepsilon_sN_A\phi_tF},\quad
F=e^{-u}+u-1+r(e^u-u-1).
\end{equation}
The gate carries $-Q_s$, so the oxide drop is $-Q_s/C_{ox}$. Leaving out the work-function difference, which is a constant,
\begin{equation}
V_{id}(\psi)=\psi-Q_s(\psi)/C_{ox}.
\end{equation}

For the ac signal I freeze the inversion electrons as a sheet at the surface. Only the majority charge $Q_{maj}$, which is $Q_s$ with $r=0$, responds. With $C_{maj}=-dQ_{maj}/d\psi$, a small signal obeys $\delta V=\delta\psi(1+C_{maj}/C_{ox})$, so
\begin{equation}
C=\frac{-\delta Q_{maj}}{\delta V}=\frac{C_{ox}C_{maj}}{C_{ox}+C_{maj}} .
\end{equation}

\textbf{Q.} Does each capacitance belong to one surface potential?

\textbf{A.} In this model, yes. Write $g=e^{-u}+u-1$ and $h=g'=1-e^{-u}$. Then $C_{maj}^2\propto h^2/g$, and
\begin{equation}
\frac{d}{du}\frac{h^2}{g}=\frac{h(2e^{-u}g-h^2)}{g^2}
=\frac{2he^{-u}(u-\sinh u)}{g^2}<0\quad(u\ne0),
\end{equation}
because $h$ has the sign of $u$ and $u-\sinh u$ has the opposite sign. Capacitance therefore falls steadily with $\psi$, and Terman's method uses it as a gauge of $\psi$.

Real traps are assumed to follow the slow sweep but not the ac signal. Raising $\psi$ by $d\psi$ lowers the trap levels relative to the Fermi level and fills $D\,d\psi$ of them per area, with $D$ per cm$^2$ and eV and $d\psi$ in volts. The trap charge changes by $-qD\,d\psi$, which the gate must balance. With $\Delta V=V_{meas}-V_{id}$ taken at equal capacitance,
\begin{equation}
D=\frac{C_{ox}}{q}\frac{d\Delta V}{d\psi}. \label{terman}
\end{equation}
This holds when $D$ varies little over $kT$. A uniform density $N$ of positive fixed charge at the oxide interface gives the constant shift $s=-qN/C_{ox}$, and hence $D=0$.

\section*{Two patches}

\textbf{Q.} Fixed charge drops out, then. Why should it matter that one area has more of it than another?

\textbf{A.} Because the gauge then reads a surface potential that need not exist anywhere. Let patch $i$ have area fraction $a_i$ and shift $s_i$. If patches are wide compared with the oxide thickness and depletion width, they are capacitors in parallel:
\begin{equation}
c_{av}(V)=\sum_i a_i\,c(V-s_i),
\end{equation}
where $c(V)$ is the ideal curve.

Take 20 nm of SiO$_2$ at 300 K, $N_A=10^{16}$ cm$^{-3}$, roughly $n_i=10^{10}$ cm$^{-3}$, and relative permittivities 3.9 and 11.7. Then $C_{ox}=172.7$ nF/cm$^2$ and $C_{ox}/q=1.078\times10^{12}$ cm$^{-2}$V$^{-1}$. Give two equal areas fixed charges of $1\times10^{11}$ and $4\times10^{11}$ cm$^{-2}$. Their shifts are $-0.093$ and $-0.371$ V, with mean $\bar s=-0.232$ V and standard deviation $\sigma=0.139$ V.

Set the gate to $-0.232$ V, where a capacitor with the mean charge everywhere would be at flat band. Solving $V_{id}(\psi)=V-s_i$ by bisection gives $\psi=-0.046$ V in the first patch, which is in accumulation, and $+0.069$ V in the second, which is in depletion. Their capacitances are 127.9 and 73.1 nF/cm$^2$, so the meter shows
\begin{equation}
\tfrac12(127.9+73.1)=100.5\ \text{nF/cm}^2,
\end{equation}
against 102.7 for the uniform capacitor. Terman's method reads this as one surface slightly beyond flat band.

\textbf{Q.} That is a small difference in capacitance. Where does the stretch come from?

\textbf{A.} From the slope. By definition $c_{av}(V_{id}+\Delta V)=c(V_{id})$. Differentiate with respect to $\psi$:
\begin{equation}
c_{av}'(V_{meas})\left(\frac{dV_{id}}{d\psi}+\frac{d\Delta V}{d\psi}\right)=c'(V_{id})\frac{dV_{id}}{d\psi}.
\end{equation}
Solving for $d\Delta V/d\psi$ and using (\ref{terman}),
\begin{equation}
D=\frac{C_{ox}}{q}\frac{dV_{id}}{d\psi}\left[\frac{c'(V_{id})}{c_{av}'(V_{meas})}-1\right].
\end{equation}
Since $c$ falls steadily with $V$, its steepness is a function of capacitance, $-c'=G(c)>0$. Let $c_i$ be the patch capacitances at $V_{meas}$. Equal capacitance means $c(V_{id})=\sum_i a_ic_i$, so
\begin{equation}
D=\frac{C_{ox}}{q}\frac{dV_{id}}{d\psi}
\left[\frac{G(\sum_i a_ic_i)}{\sum_i a_iG(c_i)}-1\right]. \label{slope}
\end{equation}
The false density is positive where the steepness at the average capacitance exceeds the average steepness. That happens if $G$ is concave over the range spanned by the patches. Near flat band the ideal curve passes through its steepest point, so $G$ has a maximum and is concave there. One uniform surface crosses this steep part all at once, whereas the patches cross it at different gate voltages.

In the example the fall from $0.70\,C_{ox}$ to $0.40\,C_{ox}$ takes 0.256 V on the ideal curve and 0.329 V on the patched one, which is 29\% more.

\section*{The sign in depletion}

\textbf{Q.} So patches add false traps across the whole gap?

\textbf{A.} No. Well inside depletion the sign reverses. Drop the hole tail $e^{-u}$ and the electrons, so that $F=u-1$, and define
\begin{equation}
y=\psi-\phi_t,\qquad V_0=\frac{qN_A\varepsilon_s}{2C_{ox}^2}.
\end{equation}
Then $-Q_s/C_{ox}=\sqrt{2q\varepsilon_sN_Ay}/C_{ox}=2\sqrt{V_0y}$, and
\begin{equation}
z\equiv V_{id}-\phi_t+V_0=y+2\sqrt{V_0y}+V_0=(\sqrt y+\sqrt{V_0})^2 .
\end{equation}
Also $C_{maj}=\sqrt{q\varepsilon_sN_A/(2y)}=C_{ox}\sqrt{V_0/y}$. Putting this into the series formula gives
\begin{equation}
c=C_{ox}\frac{\sqrt{V_0}}{\sqrt y+\sqrt{V_0}}=C_{ox}\sqrt{\frac{V_0}{z}},\qquad
G=\frac{C_{ox}\sqrt{V_0}}{2z^{3/2}}=\frac{c^3}{2C_{ox}^2V_0}.
\end{equation}
A cube is convex for positive argument: the average of $c_i^3$ is at least the cube of the average $c_i$. By (\ref{slope}), $D\le0$ whenever all patches lie in this depletion regime, whatever their spread. A density of real traps cannot be negative, so this part of the result shows that some assumption is wrong, though not which one. An error in the doping can do the same. At a given $c$, $z$ is proportional to $N_A$, so if the true doping is 5\% below the assumed value, a uniform trap-free capacitor gives $D=-0.05\,(C_{ox}/q)\,dz/d\psi$. For the capacitor above this is about $-7\times10^{10}$ cm$^{-2}$eV$^{-1}$ at $\psi=0.40$ V.

\textbf{Q.} How large is the negative value?

\textbf{A.} For a small spread, write $s_i=\bar s+t_i$ with $\sum a_it_i=0$ and $\sum a_it_i^2=\sigma^2$. Let $\Delta V=\bar s+\delta$. To order $\sigma^2$,
\begin{equation}
c(V_{id})=\sum_i a_ic(V_{id}+\delta-t_i)
= c(V_{id})+c'\delta+\tfrac12\sigma^2c'' .
\end{equation}
The linear terms in $t_i$ cancel, leaving
\begin{equation}
\delta=-\frac{\sigma^2}{2}\frac{c''}{c'} .
\end{equation}
A straight piece of curve would only shift; curvature changes its apparent position. In depletion $c\propto z^{-1/2}$ gives $c''/c'=-3/(2z)$, so $\delta=3\sigma^2/(4z)$. This decreases as $\psi$ grows. With $dz/d\psi=(\sqrt y+\sqrt{V_0})/\sqrt y$,
\begin{equation}
D=-\frac{C_{ox}}{q}\frac{3\sigma^2}{4z^2}\frac{dz}{d\psi}
=-\frac34\frac{C_{ox}}{q}\frac{\sigma^2}{\sqrt y(\sqrt y+\sqrt{V_0})^3}.
\end{equation}
At $\psi=0.40$ V we have $y=0.374$ V and $V_0=0.0278$ V, so $\sqrt y=0.612$ and $\sqrt{V_0}=0.167$ in V$^{1/2}$:
\begin{equation}
D=-\frac{0.75(1.078\times10^{12})(0.139)^2}{0.612\,(0.779)^3}
\approx-5.4\times10^{10}\ \text{cm}^{-2}\text{eV}^{-1}.
\end{equation}
The full patched curve gives $-5.0\times10^{10}$. The difference comes mainly from the finite spread: with shifts of only $\pm10$ mV, at the same $\psi$, formula and full curve differ by 0.2\%. Closer to flat band the neglected hole tail matters more.

\section*{Across the gap}

\textbf{Q.} What would I see if I plotted the whole extraction?

\textbf{A.} I solved for the gate voltage of equal capacitance by bisection and differentiated $\Delta V$ on a 2 mV grid in $\psi$. Here $\delta$ is the shift beyond the mean:
\begin{center}
\begin{tabular}{rrr}
$\psi$ (V) & $\delta$ (mV) & $D$ ($10^{11}$ cm$^{-2}$eV$^{-1}$)\\
0.000 & $-13.6$ & $9.2$\\
0.012 & $-2.9$ & $9.8$\\
0.100 & $41.5$ & $1.1$\\
0.200 & $37.6$ & $-1.0$\\
0.400 & $23.3$ & $-0.5$\\
0.600 & $19.6$ & $0.8$\\
0.714 & $49.8$ & $4.0$
\end{tabular}
\end{center}
Between the first and third rows $\delta$ rises by 55.1 mV over 0.100 V, an average density of $0.551\times1.078\times10^{12}=5.9\times10^{11}$ cm$^{-2}$eV$^{-1}$. The peak is near flat band, 0.345 eV below the intrinsic level. Within the table the density is negative from $\psi=0.124$ to 0.560 V; it is negative also in accumulation, below about $-0.06$ V.

\textbf{Q.} Why does it turn positive again towards inversion?

\textbf{A.} The last row is at $\psi=2\phi_F$, where $\phi_F=\phi_t\ln(N_A/n_i)$ and the surface electron density equals $N_A$. Keeping electrons in $F$ gives $F\approx u-1+e^{(\psi-2\phi_F)/\phi_t}$, and so
\begin{equation}
\frac{dV_{id}}{d\psi}=1+\sqrt{\frac{V_0}{\phi_tF}}\left(1+e^{(\psi-2\phi_F)/\phi_t}\right).
\end{equation}
As the exponential takes over, most added gate voltage supplies electrons, $\psi$ hardly moves, and the high-frequency curve flattens. $G$ then drops below the cubic law with a sharp downward bend as $c$ decreases. It is concave at this bend, so (\ref{slope}) permits positive $D$ again.

The patches show the same thing. At equal capacitance, patch $i$ sits at an effective voltage $V_{id}+\delta+\bar s-s_i$. In the last row these are 0.189 V above and 0.089 V below $V_{id}(2\phi_F)$. The patch with more positive charge is already inverted and has only about a fifth of the slope of the other, which is still below $2\phi_F$ and keeps nearly the slope of the depletion law.

\textbf{Q.} Is there a limit to how many traps I can be fooled into counting?

\textbf{A.} Yes, for the net number. At $V=V_{id}+s_{min}$ every patch has $V-s_i\le V_{id}$, so $c_{av}\ge c(V_{id})$. At $V_{id}+s_{max}$ the inequality is reversed. The crossing lies between them, hence $s_{min}\le\Delta V\le s_{max}$, and
\begin{equation}
\int_{\psi_1}^{\psi_2}D\,d\psi=\frac{C_{ox}}{q}\left[\Delta V(\psi_2)-\Delta V(\psi_1)\right]\le N_{max}-N_{min}.
\end{equation}
The bound here is $3\times10^{11}$ cm$^{-2}$. From flat band to $2\phi_F$ the actual net number is $(0.0498+0.0136)\times1.078\times10^{12}=6.8\times10^{10}$ cm$^{-2}$.

\section*{Telling the two apart}

\textbf{Q.} If I look only near flat band, can the high-frequency curve distinguish patches from traps?

\textbf{A.} Not from the sign of $D$. A uniform capacitor whose trap charge changed by $-qD\,d\psi$, with the same positive $D(\psi)$, would trace the same curve up to a constant shift. The occupation of real traps is smeared over a few $kT$, so a positive trap spectrum cannot give a density that falls faster than a factor $e$ per $kT$. The false density does fall faster beyond $\psi\approx0.09$ V, while from flat band to 0.06 V such a spectrum can match it to about 1\%. But a positive density alone does not reveal patches. Add a low-frequency measurement, slow enough for traps to follow, and compare at the same gate voltage:
\begin{equation}
D_{HL}=\frac1q\left[\left(\frac1{C_{LF}}-\frac1{C_{ox}}\right)^{-1}-\left(\frac1{C_{HF}}-\frac1{C_{ox}}\right)^{-1}\right].
\end{equation}
In a uniform capacitor each bracketed inverse is the silicon-side capacitance, and traps add $qD$ to the low-frequency one. In trap-free patches without appreciable inversion, each patch has the same capacitance at both frequencies. Both averages are then equal and $D_{HL}$ vanishes. At the gate voltage of the false peak it is of order $10$ cm$^{-2}$eV$^{-1}$, against Terman's $9.8\times10^{11}$. Once a patch inverts, its electrons raise $C_{LF}$ and the comparison no longer isolates traps. The test also needs an ac frequency that real traps cannot follow, and near flat band that is hard to reach. Their time constant is $\tau=1/(\sigma_pv_{th}p_s)$. With $p_s\approx6\times10^{15}$ cm$^{-3}$, $v_{th}\approx10^7$ cm/s and rough cross-sections $\sigma_p$ of $10^{-16}$ to $10^{-15}$ cm$^2$, $\omega\tau$ at 1 MHz is about 1 to 0.1. Real traps then respond largely at both frequencies, and $D_{HL}$ shows only about 20\% of their density or much less. A small $D_{HL}$ near flat band at 1 MHz and 300 K therefore does not by itself exclude traps, and Terman's own assumption fails there too.

\textbf{Q.} Fixed charges are discrete. Does every oxide therefore have patches?

\textbf{A.} Not patches in this sense. For interface charge varying as $\cos kx$, hold the gate and the depletion edge, at depth $W$, at fixed potential. The potential decays as $\sinh[k(t_{ox}-|\zeta|)]$ in the oxide and $\sinh[k(W-\zeta)]$ in the silicon, with $\zeta$ measured from the interface. Gauss's law there gives the response relative to a very long period:
\begin{equation}
f=\frac{\varepsilon_{ox}/t_{ox}+\varepsilon_s/W}{k\left[\varepsilon_{ox}\coth(kt_{ox})+\varepsilon_s\coth(kW)\right]}.
\end{equation}
At $\psi=0.30$ V, $W=197$ nm. A 50 nm period retains 13\% of the potential variation, 200 nm retains 43\%, and 1000 nm retains 90\%. Fine-grained charge thus tends towards a common shift, though randomly placed charges also have long-period variations, which survive. Near flat band, holes screen over a shorter distance and a larger fraction of the long-period variation remains than these figures show (about 70\% at 200 nm), though the variation in volts is no larger. For stripes 10 $\mu$m wide, $f$ is 1.000; border belts of width $W+t_{ox}$ on both sides occupy 4.3\% of the area.

\textbf{Q.} How close is this to a real capacitor?

\textbf{A.} A 20 nm thermal oxide on p-type silicon of this doping can be made. Good annealed oxides have fixed charge of very roughly $10^{10}$ to $10^{11}$ cm$^{-2}$, so the second patch represents a poor region. Their midgap trap densities can be near $10^{10}$ cm$^{-2}$eV$^{-1}$, again roughly, which is smaller than the false signal here. Near inversion the frozen electron sheet is a noticeable approximation. If the electrons keep their number but rearrange in depth during the ac cycle, $D$ at $2\phi_F$ changes from $4.0\times10^{11}$ to $5.6\times10^{11}$ cm$^{-2}$eV$^{-1}$, and $D$ at 0.600 V from $0.8\times10^{11}$ to $1.1\times10^{11}$, so that end of the table is uncertain by tens of per cent. Between flat band and $2\phi_F$ the oxide field reaches only about 0.15 MV/cm. For a rough 3.1 eV barrier and 0.42 electron masses, the tunnelling exponent is 228, so tunnelling through the oxide is negligible. Surface carrier densities stay below 1\% of a rough band density of $3\times10^{19}$ cm$^{-3}$, which supports Boltzmann statistics.

Numbers in the example were calculated in double precision.
